# Why Straight Charged Dislocations Make Carrier Mobility Anisotropic

**Q:** I measure electron mobility in a film crossed by parallel charged dislocations. A charged line repels electrons strongly. Why should it matter whether my current runs along the lines or across them?

**A:** Put $z$ along the lines and treat their charge as smooth, static and uniform in $z$. An electron then has potential energy $V(x,y)$, and the force along $z$ is $-\partial V/\partial z=0$. However hard the electron is pushed sideways, it is not pushed backwards along the line.

The quantum statement follows from plane waves in a volume $AL$, with $A$ the area across the lines:

$$\langle \mathbf k'|V|\mathbf k\rangle=\frac1A\int d^2r\,e^{-i\mathbf q\cdot\mathbf r}V(\mathbf r)\;\frac1L\int_0^L dz\,e^{-i(k_z'-k_z)z}=\frac{V(\mathbf q)}{A}\,\delta_{k_z'k_z},$$

where $\mathbf q=\mathbf k_\perp'-\mathbf k_\perp$. This does not rest on weak scattering. The whole Hamiltonian commutes with translations along $z$, so $k_z$ is conserved for any strength and arrangement of the lines. In a crystal the translations are lattice steps and $k_z$ is conserved up to a reciprocal-lattice vector.

A static potential also conserves energy. For $E=\hbar^2(k_\perp^2+k_z^2)/2m$, fixed $E$ and $k_z$ fix $k_\perp=|\mathbf k_\perp|$. A collision with a line therefore only turns $\mathbf k_\perp$ about the $z$ axis. It can destroy transverse current, but it leaves $v_z=\hbar k_z/m$ alone.

**Q:** You moved from conserved crystal momentum to conserved current. Is that allowed in any band?

**A:** No. It holds when $v_z$ depends on $k_z$ alone, as in a separable band. In an axially symmetric band with one value of $k_\perp$ for each $E$ and $k_z$, weak elastic scattering also leaves $v_z$ unchanged. If $v_z$ varies around the contour of fixed $E$ and $k_z$, part of the parallel current decays.

Take a cubic lattice band with unit hopping and unit spacing,

$$E=-2\cos k_x-2\cos k_y-2\cos k_z\,(1+0.8\cos k_x).$$

Its velocity is $\hbar v_z=2\sin k_z+1.6\sin k_z\cos k_x$. The first term is conserved. The two terms are orthogonal when averaged over all states, since $\cos k_x$ averages to zero. With $\langle\cos^2k_x\rangle=1/2$, the first term carries the fraction

$$\frac{4}{4+1.6^2/2}=\frac1{1.32}=0.758$$

of $\langle v_z^2\rangle$. Long-time averaging projects the current onto all conserved operators. Projecting onto just one of them cannot give more, so 0.758 is a lower bound on the surviving fraction.

I diagonalized a $6\times6\times6$ lattice with random site energies between $-2$ and $2$, repeated along $z$ to form columns. The surviving fraction was 0.862 for this band in one sample; it varies by about 0.01 between samples and falls to about 0.85 for a $22\times22$ cross-section, still above the bound. For the separable band it was 1.000 along the columns and 0.000 across them. When the site energies varied along $z$ as well, the parallel fraction also fell to 0.000. These zeros do not measure how strong the scattering is: on a finite lattice any disorder that leaves real, nondegenerate eigenstates gives zero at infinite time, even site energies of order $10^{-4}$. The informative results are the nonzero fractions, which the translation symmetry protects.

**Q:** My sample has phonons and impurities too. How do the two kinds of scattering combine?

**A:** Let the background be isotropic and elastic, with a constant relaxation time $\tau_b$. For a weak field $\mathcal E$ along direction $i$, write the change of the distribution as $\delta f=e\mathcal E f_0'(E)\,g_i$. The force on an electron is $-e\mathcal E$, and $\partial f_0/\partial k_i=\hbar v_if_0'$. Balancing field against collisions gives $-e\mathcal Ev_if_0'=-\mathcal L\,\delta f$. Elastic collisions do not change $f_0'$, so it cancels:

$$\mathcal L g_i=v_i,\qquad \mathcal L g=\frac{g-\bar g}{\tau_b}+\int_0^{2\pi} d\vartheta\,W(\vartheta)\,[g(\varphi)-g(\varphi+\vartheta)].$$

Here $\bar g$ is the average over the energy shell, $\varphi$ is the azimuth of $\mathbf k_\perp$, and $W$ is the rate per angle of turning by $\vartheta$ at a line.

For a field along $z$, try $g_z=v_z\tau_b$. Its shell average vanishes, and it does not depend on $\varphi$, so the line integral vanishes too. What remains is $v_z$, as required. The lines have dropped out.

For a field along $x$, try $g_x=v_\perp\cos\varphi\,\tau$. Again $\bar g=0$. In the line term,

$$\cos\varphi-\cos(\varphi+\vartheta)=\cos\varphi\,(1-\cos\vartheta)+\sin\varphi\sin\vartheta .$$

The last part integrates to zero because $W$ is even for a round line. Hence

$$\frac1{\tau(k_\perp)}=\frac1{\tau_b}+\frac1{\tau_d(k_\perp)},\qquad \frac1{\tau_d}=\int_0^{2\pi} d\vartheta\,W(\vartheta)(1-\cos\vartheta).$$

This addition of rates uses a background that fully randomizes the direction at each collision. A forward-peaked background, such as ionized impurities, mixes different $k_\perp$ on the shell and the addition is then only approximate; in the example below a purely small-angle background leaves the full-screening result at 915 cm$^2$/Vs but lowers the Born result from 865 to 850.

If the background is removed, $\mathcal Lv_z=0$ and no steady parallel solution exists: in this parabolic band the field accelerates electrons along the lines without limit.

**Q:** How do I turn those times into mobilities?

**A:** For nondegenerate electrons $-f_0'=f_0/kT$, and the current gives $\mu_i=(e/kT)\langle v_ig_i\rangle$. Along the lines $\langle v_z^2\rangle=kT/m$, so

$$\mu_\parallel=\frac{e\tau_b}{m}.$$

Across them, let $x=\hbar^2k_\perp^2/2mkT$. The two-dimensional measure $k_\perp dk_\perp$ is proportional to $dx$, so the normalized weight is $e^{-x}dx$. Averaging over azimuth gives $v_x^2\to v_\perp^2/2=xkT/m$. Therefore

$$\mu_\perp=\frac em\int_0^\infty x\,e^{-x}\,\tau(x)\,dx .$$

Since $\int_0^\infty xe^{-x}dx=1$, this returns $\mu_\parallel$ when the lines are absent.

**Q:** What does the potential of one line look like?

**A:** Let a fraction $f$ of sites, spaced by $c$, each hold one trapped electron. Donors of density $n$ are fixed, and mobile electrons have density $ne^{-V/kT}$. Poisson's equation for $V=-e\phi$ becomes

$$\nabla^2V=\frac{e^2n}{\varepsilon}\left(1-e^{-V/kT}\right)-U_0\,\delta^2(\mathbf r),\qquad U_0=\frac{e^2f}{\varepsilon c}.$$

For $V\ll kT$ the bracket is $V/kT$. With $\lambda^2=\varepsilon kT/e^2n$, a Fourier transform gives $-q^2V=V/\lambda^2-U_0$, so

$$V(q)=\frac{U_0}{q^2+\lambda^{-2}},\qquad V(r)=\frac{U_0}{2\pi}K_0(r/\lambda).$$

Near the line $V$ need not be small compared with $kT$, and then the full equation is needed.

**Q:** Is there a simple formula for the scattering rate?

**A:** There is one in the Born approximation, for lines at independent random positions with areal density $N$. The golden rule contains $NA$ lines, the squared element $|V(q)|^2/A^2$, and final states $A\,d^2k'/(2\pi)^2$ at fixed $k_z$. The energy delta function gives $\int k'dk'\,\delta(E'-E)=m/\hbar^2$. Writing $k$ for $k_\perp$,

$$\frac1{\tau_d}=\frac{NmU_0^2}{2\pi\hbar^3}\int_0^{2\pi}\frac{(1-\cos\vartheta)\,d\vartheta}{(a-b\cos\vartheta)^2},\qquad a=\lambda^{-2}+2k^2,\quad b=2k^2,$$

because $q^2=2k^2(1-\cos\vartheta)$. The substitution $t=\tan(\vartheta/2)$ gives

$$J=\int_0^{2\pi}\frac{d\vartheta}{a-b\cos\vartheta}=\int_{-\infty}^{\infty}\frac{2\,dt}{(a-b)+(a+b)t^2}=\frac{2\pi}{\sqrt{a^2-b^2}} .$$

The integral we need is $-\partial J/\partial a-\partial J/\partial b=2\pi(a-b)/(a^2-b^2)^{3/2}$. Now $a-b=\lambda^{-2}$ and $a^2-b^2=\lambda^{-4}(1+4k^2\lambda^2)$, so

$$\frac1{\tau_d}=\frac{NmU_0^2\lambda^4}{\hbar^3(1+4k^2\lambda^2)^{3/2}} .$$

For $k\lambda\ll1$ this Born rate is constant. The true rate in two dimensions instead falls logarithmically as $k\to0$: even for the potential below reduced by a factor $3\times10^{-4}$ it is 0.94, 0.90 and 0.86 of the Born value at $k\lambda=0.05$, 0.01 and 0.001. For $k\lambda\gg1$ it falls as $k^{-3}$, since fast electrons are turned through small angles.

I tested the combined times on one energy shell with $k\lambda=3$ and $\tau_b/\tau_d=200/(1+36\sin^2\theta)^{3/2}$, where $\theta$ is the angle from the lines. Solving the discretized collision operator gave a parallel response of 0.33333 in units of $v^2\tau_b$, the line-free value $1/3$. The transverse response was 0.14618, equal to the formula's value to the digits shown.

**Q:** Can I trust the Born rate for a real charged line?

**A:** Consider a rough GaN-like case at 300 K: $m=0.20$ electron masses, relative permittivity 9, $c=0.52$ nm, $f=0.10$, $n=10^{17}$ cm$^{-3}$. Then $\lambda=11.3$ nm and $S=U_0/(2\pi kT)=2.38$. At transverse energy $kT$, $k_T=0.368$ nm$^{-1}$ and $k_T\lambda=4.18$.

Estimate the phase shift along a straight path through the centre. It is half the accumulated phase $\int V\,ds/\hbar v$. Since $\int_{-\infty}^{\infty}K_0(|s|/\lambda)\,ds=\pi\lambda$,

$$|\delta|\approx\frac{SkT\,\pi\lambda}{2\hbar v}=\frac{\pi}{4}Sk_T\lambda=0.785\times2.38\times4.18\approx7.8 .$$

In this linearly screened potential an electron of this energy is in fact turned back about 11 nm from the axis, so the straight path overestimates the phase; the wave equation gives $|\delta_0|\approx6.1$. The Born approximation needs this to be small, so it is unreliable here. The conservation of $k_z$ is unaffected.

**Q:** What replaces it?

**A:** Solve the wave equation around one line. Each angular component $m$ (here an integer, not the mass) leaves with its outgoing part multiplied by $e^{2i\delta_m}$. The outgoing half of the Bessel wave $J_m$ has amplitude $\tfrac12\sqrt{2/\pi kr}$, so the scattered amplitude has magnitude

$$|F(\vartheta)|=\sqrt{\frac{2}{\pi k}}\left|\sum_m a_me^{im\vartheta}\right|,\qquad a_m=\frac{e^{2i\delta_m}-1}{2i}.$$

The transport width $w=\int|F|^2(1-\cos\vartheta)d\vartheta$ is a cross section per unit length of line. Orthogonality of the angular waves leaves

$$w=\frac2{\pi k}\,2\pi\sum_m\left(|a_m|^2-\mathrm{Re}\,a_m^*a_{m+1}\right)=\frac2k\sum_m|a_m-a_{m+1}|^2 .$$

The last step shares $|a_m|^2$ between neighbouring terms. Since $|a_m-a_{m+1}|=|\sin(\delta_m-\delta_{m+1})|$ and $\delta_{-m}=\delta_m$,

$$w=\frac4k\sum_{m\ge0}\sin^2(\delta_m-\delta_{m+1}),\qquad \frac1{\tau_d}=Nv_\perp w .$$

At transverse energy $kT$ the Born width is 77.6 nm, while the wave calculation in the same potential gives 33.4 nm. Classical deflection gives 33.5 nm. With the potential reduced by a factor $3\times10^{-4}$, the wave and Born rates agreed within 0.2% at the three wave numbers tested, 0.1, 0.3 and 0.6 nm$^{-1}$.

The full screening equation raises the width to 45.0 nm. With fully ionized donors, expelling electrons can expose at most the charge density $en$, so strong screening saturates and the repulsion reaches farther. A donor level 20 to 34 meV deep is only partly ionized at 300 K (donor density $1.2n$ to $1.3n$). The neutral donors then ionize near the line, which lowers the width to about 41.5 to 39.5 nm, raises the last $\mu_\perp$ in the table below by 6 to 10 cm$^2$/Vs, and cuts the loss of mobile electrons from 19% to about 16 to 15%. The smooth donor background is also an average: donors are about 21.5 nm apart, more than $\lambda$.

**Q:** What anisotropy does that give?

**A:** Take $N=10^{10}$ cm$^{-2}$ and a background mobility of 1000 cm$^2$/Vs, or $\tau_b=0.114$ ps. At transverse energy $kT$, $v_\perp=\hbar k_T/m\approx2.13\times10^5$ m/s, and with full screening

$$\frac1{\tau_d}=(10^{14}\,\mathrm{m^{-2}})(2.13\times10^5\,\mathrm{m/s})(45.0\times10^{-9}\,\mathrm m)\approx9.6\times10^{11}\,\mathrm{s^{-1}} .$$

Thus $\tau_d\approx1.04$ ps, about nine times $\tau_b$. The thermal averages are:

| Treatment of lines | $\mu_\perp$, lines alone (cm²/Vs) | $\mu_\perp$, with background (cm²/Vs) | $\mu_\parallel/\mu_\perp$ |
|---|---:|---:|---:|
| Born, linear screening | 17,400 | 865 | 1.16 |
| Waves, linear screening | 16,600 | 938 | 1.07 |
| Waves, full screening | 11,600 | 915 | 1.09 |

The last row is the best of the three, with $\mu_\parallel=1000$ and $\mu_\perp\approx915$ cm$^2$/Vs, but all three treat each passage of a line as a separate collision, which understates the reduction at these parameters (see below). In the same treatment at $N=10^9$ cm$^{-2}$, with $f$, $n$ and the background held fixed, $\mu_\perp$ rises to 991 cm$^2$/Vs.

**Q:** The first two rows nearly agree for lines alone, although the widths differed by more than a factor of two. Why?

**A:** The width comparison was at one energy. There the Born time is shorter, yet its averaged mobility is slightly higher, so it must be longer at some other energies: between $3kT$ and $12kT$ the Born width is only 0.55 to 0.72 of the wave value. The lines-alone average favours electrons with long $\tau_d$. The background caps those long times, giving electrons with short $\tau_d$ more influence on the reduction. Agreement in one average therefore does not validate the rate at each energy.

**Q:** How close is this to a real GaN film?

**A:** Threading dislocations in GaN grown on foreign substrates often run roughly along the $c$ axis, with densities of very roughly $10^8$ to $10^{10}$ cm$^{-2}$. My $N$ is at the high end. The filled fraction is a model choice that matters: at $f=0.2$ separate collisions give a ratio of 1.17, but the lines then trap 38% of the electrons, which strains the picture of independent lines. The trajectory calculation described below gives about 1.37 at $f=0.2$ and about 2.1 at $f=0.4$, and at $f=0.52$ the lines would trap every electron. The modest ratios in the table therefore belong to weakly charged lines. In a real film the trap level sets $f$: for an isolated line at this $n$, $f=0.1$ corresponds to a level only about 0.2 eV below the conduction band, $f=0.4$ to about 0.9 to 1.1 eV, and $f$ near 1 to about 2.7 eV. Also, phonon scattering in GaN is partly inelastic, unlike my background. Including 92 meV polar optical phonons, with the elastic part adjusted to keep $\mu_\parallel=1000$ cm$^2$/Vs, lowers $\mu_\perp$ in the last row from 915 to about 900 and raises the ratio to 1.11 or 1.12. Edge dislocations also carry a strain potential that is uniform along $z$ but not round, 0.5 to 1.1 $kT$ at 10 nm for a deformation potential of 4 to 8 eV, against 1.8 $kT$ from the charge. Averaged over orientation, classical deflection with this term changes the ratio by less than 0.01. A permittivity of 9.5 to 10.4 instead of 9 lowers the width by 1 to 2 nm and leaves the ratio at 1.09.

The assumption most strained by these numbers is that of separate collisions. The depletion radius, found from $\pi R^2n=f/c$, is 24.7 nm, while the background mean free path is 29.7 nm from the three-dimensional rms speed, or 24.2 nm for motion across the lines. In the opposite, diffusive limit, the crudest picture has current flowing around insulating cylinders occupying 19% of the volume. For a square array this gives conductivities of about 0.8 along and 0.7 across, relative to undepleted material, and a ratio of about 1.2 (computed before rounding). The depletion here is not abrupt, however: at $r=R$ the electron density is already 68% of $n$. Letting the local conductivity follow the self-consistent density $ne^{-V/kT}$ in a circular cell of area $1/N$ gives 0.81 along, 0.76 across and a ratio of 1.07. That step assumes collisions that thermalize the electrons locally; with the elastic background each energy conducts separately, giving 0.74 across and a ratio of 1.08. The two limits agree on the sign, but they do not bracket the answer. Following classical trajectories through a square array of these lines, with background collisions occurring inside the line potential, gives $\mu_\perp\approx855$ cm$^2$/Vs (uncertain by about 10) and a ratio of about 1.17; one random arrangement of 36 lines gave about 835 and 1.20. The loss from flowing around the depleted regions and the loss from deflection reinforce each other, but in the square array the total falls short of their sum: adding them would give $\mu_\perp/\mu_\parallel=0.84$ here, and 0.71 instead of about 0.76 when $\tau_b$ is tripled. Their similar size is also special to these parameters. At $f=1$ and $N=10^9$ cm$^{-2}$, which trap the same 19%, separate collisions give 1.05 and the diffusive limit 1.17.

**Q:** What could make the dislocations slow the parallel current after all?

**A:** Anything that breaks uniformity along $z$: kinks, tilt, or uneven charge. If sites fill independently, each has charge variance proportional to $f(1-f)$. The fluctuations act like point charges of density $Nf(1-f)/c=1.7\times10^{16}$ cm$^{-3}$. In the Born approximation with plane waves they lower $\mu_\parallel$ from 1000 to 953 cm$^2$/Vs. This overstates the loss, because the fluctuating charges sit on the axis from which the line repels electrons; with waves distorted by the line potential the loss is about half a percent or less. They scatter transverse motion too, so this number should not simply be divided by 915. Repulsion between trapped electrons favours more even spacing, which would weaken the fluctuations.

Perfectly regular charges, $d=c/f=5.2$ nm apart, still allow $k_z$ to change by $2\pi/d$. Both the initial and final $|k_z|$ must fit on the same energy shell, which requires $k\ge\pi/d$ for the total wave number. The threshold is $\hbar^2(\pi/d)^2/2m=0.070$ eV, about $2.7kT$, so some thermal electrons can do this. The rate is negligible, though: this component of the potential dies within about a nanometre of the axis, and the loss in $\mu_\parallel$ is about 0.1% for plane waves and below 0.001% once the repulsion is included.

Finally, anisotropy alone does not identify dislocations. With equal relaxation times, a mass 5% larger along $z$ would lower $\mu_\parallel/\mu_\perp$ by a factor 0.95, offsetting about half of the table's 9% or a third of the 17% from trajectories; a mass 5% smaller along $z$ would add to it by a similar amount. A sharper check is to compare films of different dislocation density with the same doping, line charge and background: in this model $\mu_\perp$ changes and $\mu_\parallel$ does not. The parallel conductivity still changes, because the lines trap electrons (19% of them at $N=10^{10}$ cm$^{-2}$), so the mobility must be taken per mobile electron. An in-plane Hall measurement does not do this automatically: in the diffusive cell it reads a density of $0.85n$ instead of the mean $0.81n$, and a mobility of 0.89 instead of 0.94 of the background value. Nor is a real background exactly fixed: fewer electrons screen the donors less well, which would lower $\mu_\parallel$ by about 1% here. The numerical output below lists the inputs, the widths and the table values; the refinements quoted beyond them (larger lattices, graded cell, Hall reading, trajectories, distorted waves, other $f$, trap levels, partial ionization, optical phonons, strain, other permittivities) are not part of it.

## Computed results

```
LATTICE: fraction of current surviving at long times
columns, parallel: 1.0000; transverse: 0.0000
point disorder, parallel: 0.0000
columns, nonseparable band, parallel: 0.8623
lower bound for that band: 0.7576
COLLISION OPERATOR, one shell (dimensionless)
parallel response: 0.33333; transverse: 0.14618
transverse response from formula: 0.14618
EXAMPLE INPUTS (rough GaN-like values)
temperature: 300 K; mass: 0.20 electron masses
relative permittivity: 9.0; site spacing: 0.52 nm
filled fraction: 0.10; line density: 1.0e+10 cm^-2
electron density: 1.0e+17 cm^-3
background (= parallel) mobility: 1000 cm2/Vs
INTERMEDIATE VALUES
kT: 0.02585 eV; screening length: 11.34 nm
line strength S: 2.380; S*kT: 0.0615 eV
background time: 0.1137 ps
k_perp at transverse energy kT: 0.3684 nm^-1
k_perp times screening length: 4.177
width at kT, Born linear: 77.59 nm
width at kT, waves linear: 33.42 nm
width at kT, classical linear: 33.52 nm
width at kT, waves nonlinear: 44.96 nm
weak-potential waves/Born: 1.0007 to 1.0019
TRANSVERSE MOBILITY: lines alone; with background; par/perp
Born, linear: 17440; 864.7 cm2/Vs; 1.1565
waves, linear: 16640; 937.6 cm2/Vs; 1.0666
waves, nonlinear: 11583; 915.4 cm2/Vs; 1.0925
nonlinear, line density 1.0e+09 cm^-2: 990.8 cm2/Vs
SIZES OF NEGLECTED EFFECTS
trapped electron density: 1.92e+16 cm^-3
random-charge density: 1.73e+16 cm^-3
mobility from random charge alone (Born): 40229 cm2/Vs
parallel mobility with random charge: 953.3 cm2/Vs
mean spacing of charges on a line: 5.20 nm
threshold for k_z transfer, regular charges: 0.0695 eV
depletion radius: 24.74 nm; volume fraction: 0.1923
background mean free path: 29.70 nm
diffusive limit, conductivity par: 0.8086; perp: 0.6735
diffusive limit, par/perp: 1.2006
band filling n/Nc: 0.0446
mobility ratio from a 5 percent mass difference: 0.9524
```
